# Huang conditions and initial stress in a Bravais crystal

I want to know when the long-wave brackets of a crystal are symmetric under exchange of their index pairs, and what a load does to that symmetry. The example is fcc Al pulled along a cube axis.

## Premises and conventions

- The crystal has one atom of mass $M$ per primitive cell of volume $\Omega$. The reference state is the loaded state, with atoms at lattice points $x(l)$. The load acts on the outer boundary, and I work in the bulk.
- The energy is a sum of identical smooth site energies, $E=\sum_l V(\{r_h(l)\})$, where $r_h(l)=R(l+h)-R(l)$ and $h$ runs over a finite set of lattice vectors. $V$ may be a many-body function.
- $V$ is unchanged when all its vectors are rotated together.
- Indices $a,b,c,d$ are Cartesian and repeated ones are summed. Tensile stress is positive.

I write $V_{ha}$ and $V_{ha,kb}$ for the first and second derivatives of $V$ with respect to the components $r_{ha}$ and $r_{kb}$, taken in the reference state.

With $\Phi_{ab}(l)=\partial^2E/\partial u_a(0)\,\partial u_b(l)$, the brackets are

$$[ab,cd]=-\frac{1}{2\Omega}\sum_l \Phi_{ab}(l)\,x_c(l)\,x_d(l).$$

The force on each atom vanishes in the reference state. An atom is the end point of a vector $h$ for one site, which contributes $+V_{ha}$ to $\partial E/\partial u_a$. It is also the origin of its own vector $h$, which contributes $-V_{ha}$. The two cancel for each $h$, whatever the stress.

## Step 1: brackets from long waves

To second order in the displacements,

$$E_2=\frac12\sum_l\sum_{hk}V_{ha,kb}\,[u_a(l+h)-u_a(l)]\,[u_b(l+k)-u_b(l)].$$

I insert $u_b(l)=e_b\,e^{i(q\cdot x(l)-\omega t)}$ into the equation of motion and get $M\omega^2e_a=D_{ab}(q)e_b$. The matrix $D$ can be written in two ways. From the force constants,

$$D_{ab}(q)=\sum_l\Phi_{ab}(l)\,e^{iq\cdot x(l)}.$$

Differentiating $E_2$ with respect to $u_a(0)$ picks out the sites $l=-h$ and $l=0$, with opposite signs, so

$$D_{ab}(q)=\sum_{hk}V_{ha,kb}\,(e^{-iq\cdot h}-1)(e^{iq\cdot k}-1).$$

The second form starts at second order in $q$, because $(-iq\cdot h)(iq\cdot k)=(q\cdot h)(q\cdot k)$. The zeroth and first orders of the first form therefore vanish. Its second order is $-\frac12q_cq_d\sum_l\Phi_{ab}x_cx_d=\Omega\,[ab,cd]\,q_cq_d$. Equating the second orders for all $q$ fixes the part symmetric in $c,d$:

$$[ab,cd]=\frac{1}{2\Omega}\sum_{hk}V_{ha,kb}\,(h_ck_d+h_dk_c).$$

## Step 2: brackets from homogeneous deformation

Now I deform the lattice by $F_{ac}=\delta_{ac}+u_{ac}$, so that $r_{ha}=h_a+u_{ac}h_c$. The energy per reference volume is $W(F)=V(\{Fh\})/\Omega$. By the chain rule, its second derivatives at $u=0$ are

$$A_{ac,bd}=\frac{\partial^2W}{\partial u_{ac}\,\partial u_{bd}}=\frac1\Omega\sum_{hk}V_{ha,kb}\,h_ck_d .$$

Comparison with Step 1 gives

$$[ab,cd]=\tfrac12\left(A_{ac,bd}+A_{ad,bc}\right).$$

Since $A_{ac,bd}=A_{bd,ac}$, the bracket is symmetric in $a,b$. It is symmetric in $c,d$ by definition.

The first derivative $\partial W/\partial u_{ac}$ at $u=0$ is the Cauchy stress $\sigma_{ac}$ of the loaded state, because $\sigma_{ac}\,\delta u_{ac}$ is the work per volume done by the boundary tractions in a small homogeneous deformation.

## Step 3: rotational invariance brings in the stress

For $\det F>0$ the polar decomposition is $F=RU$, with $R$ a rotation and $U=\sqrt{F^TF}$. Invariance of $V$ gives $W(F)=W(U)$. Hence $W$ depends on $F$ through the strain

$$\eta_{cd}=\tfrac12\left(u_{cd}+u_{dc}+u_{kc}u_{kd}\right).$$

I expand in this strain:

$$W=W_0+\sigma_{cd}\,\eta_{cd}+\tfrac12C_{cd,ef}\,\eta_{cd}\,\eta_{ef}+\dots$$

The linear coefficient is $\sigma_{cd}$, since the expansion must reproduce the first derivative found above; it is symmetric because $\eta$ is. The coefficients $C$ can be chosen symmetric within each pair and under exchange of the pairs. They belong to the loaded state.

The terms of second order in $u$ are

$$\tfrac12\sigma_{cd}\,u_{kc}u_{kd}+\tfrac12C_{ac,bd}\,u_{ac}u_{bd},$$

and they must equal $\frac12A_{ac,bd}u_{ac}u_{bd}$. Therefore

$$A_{ac,bd}=\delta_{ab}\,\sigma_{cd}+C_{ac,bd}.$$

With Step 2 this becomes

$$[ab,cd]=\delta_{ab}\,\sigma_{cd}+\tfrac12\left(C_{ac,bd}+C_{ad,bc}\right).$$

## Step 4: exchange of the pairs

Exchanging $(ab)$ with $(cd)$ turns the last bracket into $\frac12(C_{ca,db}+C_{cb,da})$. Symmetry within the pairs gives $C_{ca,db}=C_{ac,bd}$. Symmetry within and between the pairs gives $C_{cb,da}=C_{ad,bc}$. The elastic part is thus unchanged and drops out of the difference:

$$\boxed{[ab,cd]-[cd,ab]=\delta_{ab}\,\sigma_{cd}-\delta_{cd}\,\sigma_{ab}}$$

The Huang conditions are $[ab,cd]=[cd,ab]$. For $\sigma_{ab}=-p\,\delta_{ab}$ the right side is zero, so they hold under hydrostatic pressure as well as at zero stress.

## Step 5: counting

Each symmetric pair has six values, so the brackets form a $6\times6$ matrix, and its symmetry amounts to 15 equations. I sort them by the kind of pair.

| Pairs exchanged | Equations | Right side of the boxed relation | Independent stress conditions |
|---|---|---|---|
| two normal pairs, as 11 and 22 | 3 | $\sigma_{22}-\sigma_{11}$ and cyclic | 2 |
| one normal, one shear, as 11 and 23 | 9 | each shear stress, three times | 3 |
| two shear pairs, as 23 and 13 | 3 | 0 | 0 |

The three normal differences sum to zero around the cycle, which leaves two independent ones. In total, five independent combinations of the Huang conditions state that the deviatoric stress vanishes. The other ten follow from rotational invariance at any stress. Conversely, if all 15 equations hold, the normal stresses are equal and the shear stresses vanish, so the stress is hydrostatic.

## Step 6: fcc Al under uniaxial load

I put axis 3 along [001] and apply $\sigma_{33}=\tau$, with all other stress components zero. Two of the 15 equations then fail:

$$[11,33]-[33,11]=\tau,\qquad[22,33]-[33,22]=\tau .$$

I take the loaded crystal to be tetragonal, with mirror planes normal to the three cube axes. A bracket in which some axis index occurs an odd number of times then vanishes. To order $q^2$, a wave along [001] polarised along [100] is therefore a normal mode, and so is a wave along [100] polarised along [001]. Let their long-wave speeds be $v_\parallel$ (propagation along the load) and $v_\perp$ (propagation across it). With the loaded density $\rho=M/\Omega$, Step 1 gives

$$\rho v_\parallel^2=[11,33]=\tau+C_{13,13},\qquad \rho v_\perp^2=[33,11]=C_{13,13}.$$

Their difference is $\rho(v_\parallel^2-v_\perp^2)=\tau$, and their ratio is

$$\frac{v_\parallel^2}{v_\perp^2}=1+\frac{\tau}{C_{13,13}(\tau)} .$$

I assume that the loaded state varies smoothly with $\tau$ and becomes cubic at $\tau=0$, where $C_{13,13}=C_{44}$. The change of $C_{13,13}$ with load then enters the ratio at order $\tau^2$, and to first order

$$\frac{v_\parallel}{v_\perp}-1=\frac{\tau}{2C_{44}} .$$

**Numbers.** I set the unloaded $C_{44}$ of the model equal to the compiled room-temperature value for Al, 28.34 GPa (listed by Blaschke), and choose a tension of 20 MPa. Each of the two failing Huang conditions is then off by 20 MPa, which is a fraction 7.06 × 10⁻⁴ of $C_{44}$. To first order in the load, the shear wave travelling along the tension is faster than its partner travelling across it by a fraction 3.53 × 10⁻⁴.